# The rigid moire period of aligned graphene on Ir(111): verification in Python

```python
"""Rigid moire period of aligned graphene on Ir(111).

Result under test: L = a_g*a_s/(a_s - a_g), where
  a_g = graphene lattice constant, a_s = Ir surface lattice constant,
  L   = repeat length of the local registry of the two triangular lattices.
Also tested: the period and the direction relative to the Ir rows for a
twist angle theta of 2 degrees (the formula holds up to 30 degrees), the
sensitivity of L to the lattice constants, and the shortening by a ripple.
The independent road is a map of the distance from each graphene lattice
point to the nearest Ir atom, whose period is read from its Fourier peaks.
All lengths are in nm.
"""
from fractions import Fraction
import numpy as np

a_g, a_s = 0.246, 0.2715
unit_cell = np.array([[1.0, 0.5], [0.0, np.sqrt(3.0) / 2.0]])


def period(graphene, metal, theta=0.0):
    return graphene * metal / np.sqrt(
        graphene**2 + metal**2 - 2 * graphene * metal * np.cos(theta))


def rotation(theta):
    c, s = np.cos(theta), np.sin(theta)
    return np.array([[c, -s], [s, c]])


def mismatch_map(count, theta):
    """Squared distance of graphene lattice points to the nearest Ir atom."""
    n1, n2 = np.meshgrid(np.arange(count), np.arange(count), indexing="ij")
    points = rotation(theta) @ (a_g * unit_cell) @ np.array(
        [n1.ravel(), n2.ravel()])
    frac = np.linalg.solve(a_s * unit_cell, points)
    frac -= np.round(frac)
    best = np.full(frac.shape[1], np.inf)
    for i in (-1, 0, 1):
        for j in (-1, 0, 1):
            d = a_s * unit_cell @ (frac - np.array([[i], [j]]))
            best = np.minimum(best, np.sum(d**2, axis=0))
    return best.reshape(count, count)


def wave_vector(frequency):
    """Cycles per graphene cell -> cycles per nm, in the graphene frame."""
    return np.linalg.solve((a_g * unit_cell).T, frequency)


L = a_g * a_s / (a_s - a_g)

# Exact atomic repeat for the decimal inputs taken literally
ratio = Fraction("0.2715") / Fraction("0.246")
cells_g, cells_s = ratio.numerator, ratio.denominator
repeat = cells_g * a_g
assert abs(repeat - cells_s * a_s) < 1e-10

# Aligned lattices: Fourier peaks of the mismatch map over the exact repeat
mismatch = mismatch_map(cells_g, 0.0)
spectrum = np.abs(np.fft.fft2(mismatch - mismatch.mean()))
order = np.argsort(spectrum.ravel())[::-1]
assert spectrum.ravel()[order[6]] < 0.9 * spectrum.ravel()[order[5]]
freq = np.fft.fftfreq(cells_g)
L_peaks = []
for index in order[:6]:
    i, j = np.unravel_index(index, spectrum.shape)
    q = wave_vector(np.array([freq[i], freq[j]]))
    L_peaks.append(2 / (np.sqrt(3) * np.linalg.norm(q)))
    # aligned moire: peaks lie at 30 degrees modulo 60 degrees
    angle = np.degrees(np.arctan2(q[1], q[0]))
    assert abs((angle - 30 + 30) % 60 - 30) < 1e-6
L_peaks = np.array(L_peaks)
assert np.allclose(L_peaks, L, rtol=1e-9)
periods_in_repeat = int(round(repeat / L_peaks.mean()))
assert periods_in_repeat == cells_g - cells_s

# Twisted finite patch; tolerances reflect the spacing of the frequency grid
theta_test = np.radians(2.0)
patch, padded = 181, 2048
window = np.outer(np.hanning(patch), np.hanning(patch))
twisted = mismatch_map(patch, theta_test)
twisted = (twisted - np.sum(window * twisted) / window.sum()) * window
spectrum = np.abs(np.fft.fft2(twisted, s=(padded, padded)))
i, j = np.unravel_index(np.argmax(spectrum), spectrum.shape)
freq = np.fft.fftfreq(padded)
q = rotation(theta_test) @ wave_vector(np.array([freq[i], freq[j]]))
L_twist_map = 2 / (np.sqrt(3) * np.linalg.norm(q))
L_twist_formula = period(a_g, a_s, theta_test)


def moire_turn(theta):
    return np.degrees(np.arctan2(a_s * np.sin(theta),
                                 a_s * np.cos(theta) - a_g))


peak_angle = np.degrees(np.arctan2(q[1], q[0]))
turn_map = (peak_angle - 30) % 60
assert abs(L_twist_map / L_twist_formula - 1) < 0.008
assert abs((turn_map - moire_turn(theta_test) + 30) % 60 - 30) < 0.6

# Sensitivities by central differences of the logarithm
step = 1e-5
sens_g = np.log(period(a_g * np.exp(step), a_s)
                / period(a_g * np.exp(-step), a_s)) / (2 * step)
sens_s = np.log(period(a_g, a_s * np.exp(step))
                / period(a_g, a_s * np.exp(-step))) / (2 * step)
assert abs(sens_g - L / a_g) < 1e-4
assert abs(sens_s + L / a_s) < 1e-4

# Range allowed by half a unit in the last quoted digit of each input
corners = [period(a_g + dg, a_s + ds)
           for dg in (-0.0005, 0.0005) for ds in (-0.00005, 0.00005)]

# Cooling with graphene fully clamped to the metal (rough typical values);
# the thermal change of the free graphene lattice constant is neglected
expansion, temperature_drop = 7e-6, 1000.0
compression = 1 - 1 / (1 + expansion * temperature_drop)
L_clamped = period(a_g * (1 - compression), a_s)

# Ripple made of three cosine waves with the moire wave vectors
height = 0.04
K = 4 * np.pi / (np.sqrt(3) * L)
k1, k2 = 2 * np.pi * np.linalg.inv(L * unit_cell)
waves = np.array([k1, k2, -(k1 + k2)])
assert np.allclose(np.linalg.norm(waves, axis=1), K)
grid = np.arange(120) / 120
u, v = np.meshgrid(grid, grid, indexing="ij")
phases = waves @ (L * unit_cell) @ np.array([u.ravel(), v.ravel()])
shape = np.cos(phases).sum(axis=0)
amplitude = height / (shape.max() - shape.min())
slope = -amplitude * waves.T @ np.sin(phases)
area_ratio = np.mean(np.sqrt(1 + np.sum(slope**2, axis=0)))
shortening = 1 - 1 / np.sqrt(area_ratio)
shortening_formula = 3 * amplitude**2 * K**2 / 8
assert abs(shortening / shortening_formula - 1) < 0.01
L_ripple = period(a_g * (1 - shortening), a_s)

print(f"graphene lattice constant a_g: {a_g:.4f} nm")
print(f"Ir surface lattice constant a_s: {a_s:.4f} nm")
print(f"difference a_s - a_g: {a_s - a_g:.4f} nm")
print(f"product a_g*a_s: {a_g * a_s:.6f} nm^2")
print(f"moire period L, formula: {L:.4f} nm")
print(f"moire period, mismatch map: {L_peaks.mean():.4f} nm")
print(f"graphene cells per period L/a_g: {L / a_g:.3f}")
print(f"Ir cells per period L/a_s: {L / a_s:.3f}")
print(f"exact repeat, graphene cells: {cells_g}")
print(f"exact repeat, Ir cells: {cells_s}")
print(f"exact repeat length: {repeat:.3f} nm")
print(f"moire periods in exact repeat: {periods_in_repeat}")
for m in (9, 10):
    strain = m * a_s / ((m + 1) * a_g) - 1
    print(f"{m + 1} graphene cells: {(m + 1) * a_g:.4f} nm")
    print(f"{m} Ir cells: {m * a_s:.4f} nm")
    print(f"graphene strain to match {m + 1} on {m}: {100 * strain:.2f} %")
print(f"sensitivity dlnL/dln a_g: {sens_g:.2f}")
print(f"sensitivity dlnL/dln a_s: {sens_s:.2f}")
print(f"lowest L from input rounding: {min(corners):.3f} nm")
print(f"highest L from input rounding: {max(corners):.3f} nm")
print(f"twist test angle: {np.degrees(theta_test):.1f} deg")
print(f"L at test twist, formula: {L_twist_formula:.3f} nm")
print(f"L at test twist, mismatch map: {L_twist_map:.3f} nm")
print(f"moire turn at test twist, formula: {moire_turn(theta_test):.1f} deg")
print(f"moire turn at test twist, map: {turn_map:.1f} deg")
one_degree = np.radians(1.0)
print(f"L at 1 deg twist: {period(a_g, a_s, one_degree):.3f} nm")
print(f"moire turn at 1 deg twist: {moire_turn(one_degree):.1f} deg")
print(f"Ir mean expansion (rough): {expansion:.1e} 1/K")
print(f"temperature drop (rough): {temperature_drop:.0f} K")
print(f"clamped graphene compression: {100 * compression:.2f} %")
print(f"L with fully clamped graphene: {L_clamped:.3f} nm")
print(f"change of L by clamping: {100 * (L_clamped / L - 1):.1f} %")
print(f"ripple height, valley to peak (rough): {height:.3f} nm")
print(f"ripple wave amplitude A: {amplitude:.5f} nm")
print(f"ripple wave number K: {K:.3f} 1/nm")
print(f"projected shortening, quadrature: {100 * shortening:.4f} %")
print(f"projected shortening, formula: {100 * shortening_formula:.4f} %")
print(f"L with ripple: {L_ripple:.3f} nm")
print(f"change of L by ripple: {100 * (L_ripple / L - 1):.2f} %")
print("every check passed")
```

Printed output:

```
graphene lattice constant a_g: 0.2460 nm
Ir surface lattice constant a_s: 0.2715 nm
difference a_s - a_g: 0.0255 nm
product a_g*a_s: 0.066789 nm^2
moire period L, formula: 2.6192 nm
moire period, mismatch map: 2.6192 nm
graphene cells per period L/a_g: 10.647
Ir cells per period L/a_s: 9.647
exact repeat, graphene cells: 181
exact repeat, Ir cells: 164
exact repeat length: 44.526 nm
moire periods in exact repeat: 17
10 graphene cells: 2.4600 nm
9 Ir cells: 2.4435 nm
graphene strain to match 10 on 9: -0.67 %
11 graphene cells: 2.7060 nm
10 Ir cells: 2.7150 nm
graphene strain to match 11 on 10: 0.33 %
sensitivity dlnL/dln a_g: 10.65
sensitivity dlnL/dln a_s: -9.65
lowest L from input rounding: 2.559 nm
highest L from input rounding: 2.682 nm
twist test angle: 2.0 deg
L at test twist, formula: 2.469 nm
L at test twist, mismatch map: 2.468 nm
moire turn at test twist, formula: 20.5 deg
moire turn at test twist, map: 20.6 deg
L at 1 deg twist: 2.579 nm
moire turn at 1 deg twist: 10.5 deg
Ir mean expansion (rough): 7.0e-06 1/K
temperature drop (rough): 1000 K
clamped graphene compression: 0.70 %
L with fully clamped graphene: 2.438 nm
change of L by clamping: -6.9 %
ripple height, valley to peak (rough): 0.040 nm
ripple wave amplitude A: 0.00889 nm
ripple wave number K: 2.770 1/nm
projected shortening, quadrature: 0.0227 %
projected shortening, formula: 0.0227 %
L with ripple: 2.613 nm
change of L by ripple: -0.24 %
every check passed
```
